\section*{Phonon-assisted tunnelling: the conductance step and its thermally broadened second-derivative peak}

\section{Definitions and conventions}

Two metallic electrodes, $L$ and $R$, are separated by an oxide containing one phonon mode of energy $\omega$. The algebra uses atomic units, so $\hbar$, the electron mass and the magnitude of the electron charge are one. The symbol $k$ denotes the thermal energy. The bias is the difference of Fermi levels,
\begin{equation}
V=\mu_L-\mu_R ,
\end{equation}
and $I$ counts electrons passing from $L$ to $R$ per unit time. Primes denote derivatives with respect to the argument. With $\mu_R=0$ the occupations are $f(E-V)$ on the left and $f(E)$ on the right, where $f(E)=1/(e^{E/k}+1)$.

Tunnelling is described by
\begin{equation}
H_T=\sum_{lr\sigma}\left[T_0+g(b+b^\dagger)\right]c^\dagger_{r\sigma}c_{l\sigma}+\text{h.c.},
\end{equation}
with real $T_0$ and $g$. Here $b^\dagger$ creates a phonon, $\sigma$ is the spin, and $\rho_L,\rho_R$ are the densities of states per spin. Matrix elements and densities are taken as constant over the energies that matter. The phonon state is a mixture of number states with mean occupation $N$, which need not be thermal but does not change with $V$. The current is calculated to second order in $H_T$, which requires small transmission.

An elastic transition leaves the phonon number unchanged, while an inelastic one changes it by one. Their final states are orthogonal, so at this order the two currents add without interference. The inelastic current is shown to be
\begin{equation}
I_{\rm in}=A\left[F(V-\omega)-F(V+\omega)+(2N+1)V+\omega\right],
\label{result}
\end{equation}
\begin{equation}
F(x)=\frac{x}{1-e^{-x/k}},\qquad A=4\pi g^2\rho_L\rho_R .
\end{equation}
For $k\ll\omega$ the conductance $G_{\rm in}=I_{\rm in}'$ rises by $A$ at $V=\omega$, and $I_{\rm in}''$ has a peak there of width proportional to $k$.

\section{First derivation: golden rule and Fermi integrals}

The golden rule gives a rate $2\pi|M|^2\delta(E_f-E_i)$. Emission from a state with $n$ phonons has $|M|^2=g^2(n+1)$, absorption has $g^2n$; the averages are $g^2(N+1)$ and $g^2N$. Summing over two spins gives the prefactor $A$. An electron must start in a filled state and end in an empty one. For emission from left to right the integral is
\begin{equation}
\int dE\,f(E-V)\left[1-f(E-\omega)\right],
\end{equation}
because the final energy is $E-\omega$.

All such integrals have the form $\int f(E-a)[1-f(E-b)]\,dE$. Put $p=e^{(E-a)/k}$ and $q=e^{(E-b)/k}$. Then
\begin{align}
f(E-a)[1-f(E-b)]&=\frac{q}{(1+p)(1+q)},\\
f(E-a)-f(E-b)&=\frac{q-p}{(1+p)(1+q)} .
\end{align}
The ratio of the first line to the second is $q/(q-p)=1/(1-e^{-(a-b)/k})$, independent of $E$. The integral of the second line is $a-b$, the relative displacement of two identical Fermi edges. Hence
\begin{equation}
\int f(E-a)[1-f(E-b)]\,dE=F(a-b).
\end{equation}

The four processes have these arguments:
\begin{itemize}
\item emission, $L\to R$: $a=V$, $b=\omega$, giving $F(V-\omega)$;
\item emission, $R\to L$: $a=0$, $b=V+\omega$, giving $F(-V-\omega)$;
\item absorption, $L\to R$: $a=V$, $b=-\omega$, giving $F(V+\omega)$;
\item absorption, $R\to L$: $a=0$, $b=V-\omega$, giving $F(-V+\omega)$.
\end{itemize}
The net current is therefore
\begin{align}
\frac{I_{\rm in}}{A}={}&(N+1)\left[F(V-\omega)-F(-V-\omega)\right]\nonumber\\
&+N\left[F(V+\omega)-F(-V+\omega)\right].
\label{four}
\end{align}
Since $F(-x)=x/(e^{x/k}-1)$,
\begin{equation}
F(x)-F(-x)=\frac{x(e^{x/k}-1)}{e^{x/k}-1}=x .
\label{odd}
\end{equation}
Use this to replace $F(-V-\omega)$ by $F(V+\omega)-(V+\omega)$, and $F(-V+\omega)$ by $F(V-\omega)-(V-\omega)$. The coefficient of $F(V-\omega)$ becomes $(N+1)-N=1$, and that of $F(V+\omega)$ becomes $-(N+1)+N=-1$. The remaining terms are
\begin{equation}
(N+1)(V+\omega)+N(V-\omega)=(2N+1)V+\omega ,
\end{equation}
which proves Eq.~\eqref{result}. At $V=0$ the current vanishes, by Eq.~\eqref{odd} with $x=\omega$.

Two derivatives give
\begin{align}
G_{\rm in}&=A\left[F'(V-\omega)-F'(V+\omega)+2N+1\right],\\
I_{\rm in}''&=A\left[F''(V-\omega)-F''(V+\omega)\right].
\label{peak}
\end{align}
The phonon occupation adds a constant to the conductance and drops out of the second derivative. If current heated the phonon, so that $N$ depended on $V$, the term $2NV$ would add $A(4N'+2VN'')$ to $I_{\rm in}''$.

To obtain the peak shape, set $y=x/2k$. Then
\begin{align}
F&=ky\coth y+ky,\\
F'&=\frac12+\frac12\left(\coth y-\frac{y}{\sinh^2y}\right),\\
F''&=\frac{1}{4k}\left(-\frac{2}{\sinh^2y}+\frac{2y\coth y}{\sinh^2y}\right)
=\frac{y\coth y-1}{2k\sinh^2y}.
\label{shape}
\end{align}
Each derivative with respect to $x$ supplies a factor $1/2k$. For small $y$, $y\coth y-1\simeq y^2/3$, so $F''(0)=1/(6k)$. Half this height is reached when $(y\coth y-1)/\sinh^2y=1/6$. The numerical root gives a full width $5.44\,k$. The area is $F'(\infty)-F'(-\infty)=1$.

\subsection{Cold and hot limits}

Differentiating Eq.~\eqref{odd} gives $F'(x)+F'(-x)=1$. Thus $G_{\rm in}(0)=A[2N+2-2F'(\omega)]$, while $G_{\rm in}(\infty)=A(2N+1)$. The total rise is
\begin{equation}
G_{\rm in}(\infty)-G_{\rm in}(0)=A\left[2F'(\omega)-1\right].
\end{equation}
When $k\ll\omega$, $F'(\omega)\simeq1-(\omega/k-1)e^{-\omega/k}$ and the rise tends to $A$. Near threshold, $F'(V+\omega)\simeq1$ and
\begin{equation}
G_{\rm in}\simeq A\left[2N+F'(V-\omega)\right].
\end{equation}
This is a step from $2NA$ to $(2N+1)A$, rounded over a few $k$, with its midpoint at $V=\omega$. At zero temperature it is sharp.

When $k\gg\omega$, the expansion $F'(\omega)\simeq\frac12+\omega/(6k)$ reduces the rise to $A\omega/(3k)$. The peak and its negative mirror image at $V=-\omega$ then overlap, and
\begin{equation}
I_{\rm in}''\simeq-2A\omega F'''(V).
\end{equation}
The maximum now lies at a voltage set by $k$ and no longer marks the phonon energy. The spectroscopic reading of the peak therefore needs $k$ well below $\omega$.

\section{Second derivation: cold electrodes with spread Fermi levels}

Start with both electrodes at zero temperature and write $(x)_+$ for $x$ when $x>0$ and zero otherwise. Emission from left to right is possible for initial energies between $\omega$ and $V$, an interval of length $(V-\omega)_+$. Counting the other three processes likewise gives
\begin{align}
\frac{I_0(V)}{A}={}&(N+1)\left[(V-\omega)_+-(-V-\omega)_+\right]\nonumber\\
&+N\left[(V+\omega)_+-(\omega-V)_+\right].
\end{align}
The second derivative of $(x)_+$, and also of $(-x)_+$, is $\delta(x)$. Hence
\begin{align}
\frac{I_0''}{A}={}&(N+1)[\delta(V-\omega)-\delta(V+\omega)]\nonumber\\
&+N[\delta(V+\omega)-\delta(V-\omega)]\nonumber\\
={}&\delta(V-\omega)-\delta(V+\omega).
\end{align}
The cancellation of $N$ is already present: at $V=\omega$ emission into the right electrode opens, while the reverse absorption process closes.

Temperature enters through the identity
\begin{equation}
f(E)=\int da\,w(a)\,\theta(a-E),\qquad w(a)=-f'(a),
\end{equation}
where $\theta$ is the unit step. A warm occupation is an average of cold ones whose Fermi levels are displaced by $a$ with normalized weight $w(a)$. Each rate contains one left factor and one right factor, either $f$ or $1-f$. It can therefore be averaged over independent displacements $a$ on the left and $b$ on the right. With constant densities, the cold current depends on the difference $V+a-b$ alone, so
\begin{equation}
I_{\rm in}(V)=\int da\,db\,w(a)w(b)\,I_0(V+a-b).
\label{average}
\end{equation}
Differentiating twice turns each delta function into
\begin{equation}
P(x)=\int da\,w(a)w(a+x),
\end{equation}
and $I_{\rm in}''=A[P(V-\omega)-P(V+\omega)]$. The peak is the overlap of two thermal edges. Each displacement has variance $\pi^2k^2/3$, so $P$ has variance $2\pi^2k^2/3$, which is $6.58\,k^2$.

To evaluate $P$, put $p=e^{a/k}$ and $\beta=e^{-x/k}$. Since $w(a)=p/[k(1+p)^2]$ and $da=k\,dp/p$,
\begin{equation}
P(x)=\frac{\beta}{k}\int_0^\infty\frac{p\,dp}{(1+p)^2(\beta+p)^2}.
\end{equation}
Squaring $1/[(1+p)(\beta+p)]=[1/(\beta+p)-1/(1+p)]/(1-\beta)$ and separating fractions turns the integrand into
\begin{align}
\frac{1}{(1-\beta)^2}\bigg[&\frac{1+\beta}{1-\beta}\left(\frac1{\beta+p}-\frac1{1+p}\right)\nonumber\\
&-\frac{\beta}{(\beta+p)^2}-\frac1{(1+p)^2}\bigg].
\end{align}
The difference in round brackets integrates to $\ln(1/\beta)=2y$, and each of the last two terms contributes $-1$. Because $(1+\beta)/(1-\beta)=\coth y$ and $\beta/(1-\beta)^2=1/(4\sinh^2y)$,
\begin{equation}
P(x)=\frac{2\beta(y\coth y-1)}{k(1-\beta)^2}
=\frac{y\coth y-1}{2k\sinh^2y}.
\end{equation}
This is Eq.~\eqref{shape}.

The full current follows too. Using $(x)_+-(-x)_+=x$, the cold current becomes
\begin{equation}
\frac{I_0}{A}=(V-\omega)_+-(V+\omega)_++(2N+1)V+\omega .
\end{equation}
The average in Eq.~\eqref{average} leaves the linear terms unchanged because $w$ is even. It changes $(x)_+$ into a function whose second derivative is $P=F''$ and which vanishes as $x\to-\infty$. That function is $F(x)$, and Eq.~\eqref{result} is recovered.

\section{What each derivation assumes}

Both derivations use constant matrix elements and densities, second-order tunnelling and a fixed $N$. The first also needs Fermi functions of equal temperature, because its integral identity relies on a common $k$. It gives every forward and backward rate directly in closed form; the second derivation gives them too, if each cold rate is averaged separately. If the densities vary with energy, its starting integrals still apply with $\rho_L\rho_R$ inside them, but the closed form does not.

The second derivation uses constant densities when it treats the cold current as a function of the Fermi-level difference alone. The average over displaced Fermi levels itself also holds for energy-dependent densities, with a cold current that depends on the two levels separately, but the closed form is then lost. Its averaging step does not need equal temperatures. For electrode thermal energies $k_L$ and $k_R$, the two weights differ and the peak variance becomes $\pi^2(k_L^2+k_R^2)/3$.

Neither derivation covers strong transmission, nor virtual phonons, which can matter even when transmission is weak. Virtual emission and reabsorption alter the elastic amplitude at second order in the phonon coupling. Interference with $T_0$ then changes the elastic current at the same order as $g^2$. Such a term can depend on bias through the occupation of intermediate states and can distort the peak. The sign of the step is not universal either: a single elastic channel already transmitting perfectly cannot gain current, so opening phonon scattering can lower its conductance.

\section{Size of the step for an oxide barrier}

The same counting for elastic tunnelling gives $4\pi T_0^2\rho_L\rho_R[F(V)-F(-V)]=G_0V$, with $G_0=4\pi T_0^2\rho_L\rho_R$. Therefore $A/G_0=(g/T_0)^2$.

Let the phonon add $u(b+b^\dagger)$ uniformly to a barrier of height $\phi$, thickness $d$ and mass $m$. The decay constant is $\kappa=\sqrt{2m\phi}$. A small height change $\delta\phi$ changes it by $m\,\delta\phi/\kappa$. Since the amplitude varies mainly as $e^{-\kappa d}$, its relative change is $-\tau\,\delta\phi$, with $\tau=md/\kappa$. Thus $g/T_0=-u\tau$ and
\begin{equation}
\frac{A}{G_0}=(u\tau)^2 .
\label{ratio}
\end{equation}
This is the leading result for $\kappa d\gg1$, $u\tau\ll1$ and $\omega\tau\ll1$.

Wave matching at the interfaces corrects it. Take electrodes of the same mass and wavenumber $q$. At entry, $1+r=s$ and $iq(1-r)=-\kappa s$ give the decaying amplitude $s=2iq/(iq-\kappa)$. At exit, matching the wave and its slope gives $t=2\kappa s e^{-\kappa d}/(\kappa-iq)$. Hence $t\propto q\kappa e^{-\kappa d}/(\kappa-iq)^2$, apart from repeated reflections of relative order $e^{-2\kappa d}$, and
\begin{equation}
\frac{d\ln t}{d\kappa}=-d+\frac{q^2-\kappa^2}{\kappa(q^2+\kappa^2)}-\frac{2iq}{q^2+\kappa^2}.
\end{equation}
With $c=(q^2-\kappa^2)/(q^2+\kappa^2)$, the squared modulus divided by $d^2$ multiplies Eq.~\eqref{ratio} by
\begin{equation}
1-\frac{2c}{\kappa d}+\frac1{(\kappa d)^2}.
\end{equation}

The energy loss gives a second correction. Place the initial and final energies $\omega/2$ above and below the elastic reference. To first order the decay constants are $\kappa\mp\delta$, with $\delta=m\omega/2\kappa$. Emission at depth $z$ contributes $e^{-(\kappa-\delta)z-(\kappa+\delta)(d-z)}$. Relative to $e^{-\kappa d}$, its average over depth is
\begin{equation}
\frac1d\int_0^d e^{\delta(2z-d)}dz=\frac{\sinh(\omega\tau/2)}{\omega\tau/2}.
\end{equation}
Its square multiplies the step.

\section{A junction of aluminium, SiO$_2$ and silicon}

Take electrons passing from aluminium through $2.0$ nm of SiO$_2$ into degenerate n-type silicon at $4.2$ K. Rough typical values are a barrier of $3.1$ eV and an oxide mass of $0.5$ electron masses. The phonon energy is set to $0.153$ eV, a model input near the rough value of $0.15$ eV for Si--O stretching. The coupling $u=0.050$ eV is chosen to give a step of order one percent; it is not a computed property of SiO$_2$.

These inputs give $\kappa=6.378$ nm$^{-1}$, $\kappa d=12.76$ and $\tau=1.354$ fs. The dimensionless coupling is $u\tau=0.1029$, so
\begin{equation}
A/G_0=(0.1029)^2=0.0106 .
\end{equation}
The thermal energy is $0.000362$ eV. The peak width is $5.44\times0.000362=0.00197$ eV, or $1.97$ mV on the voltage axis. Its height is $0.01058/(6\times0.000362)=4.87$ V$^{-1}$ in units of $G_0$. The inelastic conductance is $0.00019\,G_0$ at $0.151$ V, $0.00529\,G_0$ at $0.153$ V and $0.01039\,G_0$ at $0.155$ V: nearly none, half and nearly all of the step.

With constant densities, and with the coupling, phonon energy and $G_0$ held fixed, the width $5.44\,k$ grows to $0.036$ eV at $77$ K and $0.141$ eV at $300$ K, where the negative mirror peak trims the actual width to $0.140$ eV. The height falls to $0.266$ and $0.068$ V$^{-1}$. In this constant-density model the maximum remains at $0.153$ V at $300$ K, but its width is almost the phonon energy. These warm peak shapes do not carry over to a silicon electrode, whose density of states changes within the thermal width. If the conductance rises steeply enough with energy, no separate maximum need remain at $300$ K.

A coupled electron--phonon scattering calculation tests the barrier estimate without expanding in $u$. It uses a rectangular barrier, an initially empty phonon and electrodes with $5.0$ eV kinetic energy and the oxide mass. It gives a step of $0.0105\,G_0$, with $G_0$ the bare elastic conductance, against $0.0106\,G_0$ from Eq.~\eqref{ratio}. The matching and energy-loss factors are $0.969$ and $1.008$; together they give $0.0103\,G_0$, and the remaining one percent is of higher order in $u$. Virtual phonons raise the elastic transmission by $0.0098$ of its bare value, comparable with the step. This one-electron calculation contains no Fermi sea, so that gain has no threshold at $V=\omega$; it amounts to a small change of $G_0$, and relative to the raised elastic conductance the step is $0.0104$.

In a real oxide the phonon spectrum is a band. Of the simplifications sized here, the use of a single sharp mode changes the low-temperature peak height most. Spreading the same coupling over an assumed Gaussian band of full width $0.010$ eV gives a peak $0.0102$ eV wide and $0.97$ V$^{-1}$ high, five times lower than for a sharp mode. The elastic current through a tilted barrier, estimated in one dimension at zero temperature from the tunnelling exponent alone, without wave matching at the electrodes, has a second derivative of $0.71\,G_0$ V$^{-1}$ at threshold. For metallic electrodes with constant densities, the broadened peak would thus be about $1.4$ times this smooth background, and the $300$ K peak of a sharp mode about a tenth of it. Wave matching to electrodes with $5.0$ eV kinetic energy lowers the background to about $0.65\,G_0$ V$^{-1}$ in one dimension and $0.61\,G_0$ V$^{-1}$ for planar electrodes, raising the ratio to $1.5$--$1.6$. The silicon band edge makes the background larger, as estimated below. Lock-in detection also broadens the signal: for a sharp mode at $4.2$ K, a modulation of $0.0020$ V peak amplitude gives a second-harmonic width of $0.0030$ V.

The silicon doping is $10^{20}$ cm$^{-3}$, high but suitable for a degenerate electrode. The estimated Fermi energy is $0.074$ eV, less than the phonon energy, so a constant silicon density of states over the whole bias range is a poor approximation. If the density grows as the square root of the energy above the band edge and the matrix element stays constant, the elastic current has the second derivative $G_0/(2E_F\sqrt{1+V/E_F})$, where $E_F$ is the silicon Fermi energy. At threshold this is $3.9\,G_0$ V$^{-1}$, about four times the broadened phonon peak. If momentum along the interface is conserved and the surface is (100), so that two valleys lie at zero parallel momentum, the background is much larger. On (111) every valley lies at large parallel momentum, elastic tunnelling is strongly suppressed, and the following estimate does not apply. The number of transverse states then grows with the energy above the band edge, and the outgoing velocity with its square root, so the conductance grows roughly as the $3/2$ power. This power law gives the second derivative $3G_0\sqrt{1+V/E_F}/(2E_F)$. At threshold it is about $35\,G_0$ V$^{-1}$, more than thirty times the broadened peak. The energy dependence of the barrier transmission is left out of this estimate. The phonon must then be recognized as a narrow feature on a larger, smooth background. At threshold, however, electrons that emit a phonon arrive near the silicon Fermi level, where $k$ is only $0.005$ of the Fermi energy. The local peak shape is therefore safer than the constant elastic background. If the whole threshold bias drops across the oxide, it produces a field of $0.0765$ V/nm there, reduced to $0.0255$ V/nm in the silicon by the ratio of dielectric constants. With a Thomas--Fermi screening length of $0.565$ nm, the field bends the bands by about $0.014$ eV. This is only a rough estimate, because the screening length is shorter than the electron wavelength. The smaller value in the numerical output comes from a full-depletion formula, which does not hold when the bending is far below the Fermi energy. Band bending alters the barrier tilt, but not the threshold when $V$ is the Fermi-level difference; a voltage drop in the leads would shift the measured position. The bias alone gives an oxide field of at most $0.77$ MV/cm, or about $0.70$ MV/cm once the band bending is subtracted, which is $7$--$8\%$ of a rough breakdown field of $10$ MV/cm. A work-function difference between the electrodes adds a built-in field, which is $0.5$ MV/cm for a difference of $0.1$ eV and can have either sign. The remaining estimates are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
TESTS
Fock sum, relative error: 1.1e-16
current, largest error (units A k): 1.6e-11
second derivative, largest error (A/k): 1.1e-06
peak area: 1.000000; variance/k^2: 6.5797
peak full width/k: 5.4392
static scattering/formula: 1.000005
energy-loss factor at 0.3 eV, scattering: 1.0367
energy-loss factor at 0.3 eV, formula: 1.0322
INPUTS
temperature: 4.2 K; phonon: 0.153 eV
barrier: 3.1 eV; oxide mass: 0.5 m_e
oxide thickness: 2.0 nm; coupling u: 0.050 eV
model electrode kinetic energy: 5.0 eV
silicon doping: 1.0e+20 cm^-3
STEP AND PEAK
thermal energy: 0.000362 eV
decay constant: 6.378 nm^-1; kappa d: 12.757
tau: 1.354 fs; u tau: 0.1029
step A/G0: 0.01058
G_in/G0 at 0.151 V: 0.000192
G_in/G0 at 0.153 V: 0.005292
G_in/G0 at 0.155 V: 0.010391
peak width: 0.001969 eV = 1.969 mV
T=4.2 K: width 0.00197 eV, I''/G0 at threshold 4.8736 V^-1
T=77.0 K: width 0.03609 eV, I''/G0 at threshold 0.2658 V^-1
T=300.0 K: width 0.14061 eV, I''/G0 at threshold 0.0682 V^-1
peak position at 300 K: 0.1530 V
NEGLECTED EFFECTS
assumed phonon-band full width: 0.010 eV
width with band: 0.01023 eV
peak I''/G0 with band: 0.9715 V^-1
lock-in amplitude (peak): 0.0020 V
second-harmonic width, no band: 0.00296 V
elastic background I''/G0: 0.7140 V^-1
matching factor: 0.9694; loss factor: 1.0083
coupled-channel step/G0: 0.01047
virtual-phonon elastic gain: 0.00978
tail/thickness 1/(2 kappa d): 0.0392
elastic transmission: 3.14e-11
silicon Fermi energy: 0.0740 eV; k/E_F: 0.0049
silicon band bending: 0.00210 eV
side-valley relative transmission: 5.2e-10
oxide field: 0.765 MV/cm
field/rough breakdown field: 0.076
\end{verbatim}
